**Contact exchange and field reversal in an uneven Hall plate**

The program tests $R_{ab,cd}(B)=R_{cd,ab}(-B)$, where $R_{ab,cd}$ is the voltage $V_c-V_d$ divided by the current that enters at contact $a$ and leaves at $b$. It solves the transport equation for an uneven annular electron sheet by Chebyshev–Fourier collocation, a method that does not build in the symmetry under test. It asserts that the conductance matrix $G$, defined by $I_m=\sum_n G_{mn}V_n$, approaches $G(B)=G(-B)^T$ on refinement; the relative mismatch falls from 6.3e-06 to 7.0e-12. Further assertions cover the local Onsager symmetry of the Drude tensor, a closed solution, current conservation, the power balance and an anisotropic sheet. The output shows $R_{13,24}(+B)=R_{24,13}(-B)=-33.59$ Ω, whereas exchange without field reversal gives 59.43 Ω. The odd part, −46.51 Ω, is the same whether it is found by contact exchange or by field reversal. A fixed magnet that is not reversed spoils the equality by 4.89 Ω, and reversing it too restores the equality. The remaining lines estimate errors from drift, heating and other effects outside the model.

## Numerical verification

```python
# Result under test: for a linear inhomogeneous conductor whose local
# conductivity obeys sigma_ij(r;B) = sigma_ji(r;-B),
#     R_{ab,cd}(B) = R_{cd,ab}(-B),
# where R_{ab,cd} = (V_c - V_d)/I, current I entering at a and leaving at b.
# Sample: annular electron sheet, r in units of the outer radius, J = -sigma grad(phi).
# Contacts sit on the outer rim with smooth contact conductance g_m(theta):
# outward J_r = sum_m g_m (phi - V_m).  G is defined by I_m = sum_n G_mn V_n.
# The strong equation is solved by collocation, which has no built-in
# transposition symmetry, so reciprocity can only appear by convergence.
import numpy as np
import scipy.sparse as sp
from scipy.constants import e, hbar, k as k_B, m_e, pi

RADIUS = 15e-6          # m
HOLE = 0.3              # hole radius / outer radius
N0 = 1.0e17             # sheet density scale, 1/m^2
MU0 = 0.18              # mobility scale, m^2/(V s)
RHO_C = 1.0e-3          # contact resistance times width at contact centre, ohm m
SHARP = 16.0            # angular sharpness of the contacts
ANGLES = np.deg2rad([0.0, 82.0, 180.0, 274.0])
B0 = 1.0                # T
TEMP = 300.0            # K
CURRENT = 1.0e-4        # A
MASS = 0.22 * m_e
V_SAT = 1.0e5           # m/s, rough
KAPPA = 130.0           # W/(m K), rough, GaN
DRIFT = 0.1             # K, assumed drift between two readings
FIELD_ERROR = 1.0e-3    # T, assumed error of the reversed field
FINE = (22, 81)


def make_grid(nr, nt):
    """Chebyshev points in radius, odd number of Fourier points in angle."""
    j = np.arange(nr)
    x = np.cos(pi * j / (nr - 1))
    c = np.ones(nr)
    c[0] = c[-1] = 2.0
    c = c * (-1.0) ** j
    d = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(nr))
    d -= np.diag(d.sum(axis=1))
    r = HOLE + (1 - HOLE) * (x + 1) / 2
    d_r = d * 2 / (1 - HOLE)
    moments = np.array([0.0 if q % 2 else 2 / (1 - q * q) for q in range(nr)])
    w_r = np.linalg.solve(np.polynomial.chebyshev.chebvander(x, nr - 1).T,
                          moments) * (1 - HOLE) / 2
    theta = 2 * pi * np.arange(nt) / nt
    diff = np.arange(nt)[:, None] - np.arange(nt)[None, :]
    s = np.sin(pi * diff / nt) + np.eye(nt)
    d_t = 0.5 * (-1.0) ** diff / s
    np.fill_diagonal(d_t, 0.0)
    big_r = sp.kron(sp.csr_matrix(d_r), sp.identity(nt), format="csr")
    big_t = sp.kron(sp.identity(nr), sp.csr_matrix(d_t), format="csr")
    return dict(nr=nr, nt=nt, theta=theta, R=np.repeat(r, nt),
                T=np.tile(theta, nr), Dr=big_r, Dt=big_t,
                W=np.repeat(w_r * r, nt) * 2 * pi / nt)


def sheet(grid):
    """Smoothly uneven density and mobility."""
    x = grid["R"] * np.cos(grid["T"])
    y = grid["R"] * np.sin(grid["T"])
    return N0 * (1 + 0.25 * x - 0.10 * y), MU0 * (1 + 0.15 * y - 0.10 * x * x)


def magnet(grid):
    """Field of a fixed permanent magnet near one side of the plate, T."""
    x = grid["R"] * np.cos(grid["T"])
    y = grid["R"] * np.sin(grid["T"])
    return 0.2 * np.exp(-((x - 0.5) ** 2 + y ** 2) / 0.3)


def tensor(grid, field, anisotropy=0.0, mobility_factor=1.0):
    """Polar components (rr, r-theta, theta-r, theta-theta) for electrons."""
    n, mu = sheet(grid)
    mu = mu * mobility_factor
    beta = mu * field
    s = n * e * mu / (1 + beta ** 2)
    shear = 0.5 * anisotropy * s
    return (s * (1 + anisotropy), shear - s * beta,
            shear + s * beta, s * (1 - anisotropy))


def operator(grid, sigma, g_total):
    """Collocation matrix and the two flux matrices."""
    rr, rt, tr, tt = sigma
    R = grid["R"]
    f_r = -(sp.diags(rr) @ grid["Dr"] + sp.diags(rt / R) @ grid["Dt"])
    f_t = -(sp.diags(tr) @ grid["Dr"] + sp.diags(tt / R) @ grid["Dt"])
    a = (grid["Dr"] @ sp.diags(R) @ f_r + grid["Dt"] @ f_t).toarray()
    nt = grid["nt"]
    a[:nt] = f_r[:nt].toarray()
    a[np.arange(nt), np.arange(nt)] -= g_total
    a[-nt:] = f_r[-nt:].toarray()
    return a, f_r, f_t


def contacts(grid):
    shape = np.exp(SHARP * (np.cos(grid["theta"][None, :] - ANGLES[:, None]) - 1))
    return RADIUS / RHO_C * shape


def conductance(grid, sigma):
    g = contacts(grid)
    a, f_r, f_t = operator(grid, sigma, g.sum(axis=0))
    rhs = np.zeros((a.shape[0], 4))
    nt = grid["nt"]
    rhs[:nt] = -g.T
    phi = np.linalg.solve(a, rhs)
    G = 2 * pi / nt * (np.diag(g.sum(axis=1)) - g @ phi[:nt])
    return G, phi, f_r, f_t


def potentials(G, a, b):
    current = np.zeros(4)
    current[a - 1], current[b - 1] = 1.0, -1.0
    v = np.zeros(4)
    v[:3] = np.linalg.solve(G[:3, :3], current[:3])
    return v


def res(G, a, b, c, d):
    v = potentials(G, a, b)
    return v[c - 1] - v[d - 1]


def mismatch(G_plus, G_minus):
    return np.abs(G_plus - G_minus.T).max() / np.abs(G_plus).max()


# --- local Onsager symmetry from the equation of motion, in three dimensions
def drude(mass_over_tau, b, density, charge):
    cross = np.array([[0, b[2], -b[1]], [-b[2], 0, b[0]], [b[1], -b[0], 0]])
    return density * charge ** 2 * np.linalg.inv(mass_over_tau - charge * cross)


m3 = np.array([[1.0, 0.2, 0.1], [0.2, 1.5, -0.3], [0.1, -0.3, 0.8]])
b3 = np.array([0.4, -0.7, 0.9])
s_plus, s_minus = drude(m3, b3, 1.0, -1.0), drude(m3, -b3, 1.0, -1.0)
assert np.allclose(s_plus.T, s_minus, atol=1e-12)
assert np.abs(s_plus - s_plus.T).max() > 0.1
iso = drude(np.eye(3) * e / MU0, np.array([0, 0, B0]), N0, -e)[:2, :2]
beta0 = MU0 * B0
formula = N0 * e * MU0 / (1 + beta0 ** 2) * np.array([[1, -beta0], [beta0, 1]])
assert np.allclose(iso, formula, rtol=1e-10)

# --- solver against a closed solution: uniform sheet, uniform rim, V = exp(i theta)
small = make_grid(18, 15)
one = np.ones(small["R"].size)
beta_t, g_t = 0.7, 2.0
a_t, _, _ = operator(small, (one, -beta_t * one, beta_t * one, one), g_t)
rhs_t = np.zeros(one.size, complex)
rhs_t[:15] = -g_t * np.exp(1j * small["theta"])
phi_t = np.linalg.solve(a_t, rhs_t)
q_t = (1 - 1j * beta_t) / (1 + 1j * beta_t)
A_t = g_t / (g_t * (1 + HOLE ** 2 * q_t) + (1 - 1j * beta_t) * (1 - HOLE ** 2))
exact_t = A_t * (small["R"] + HOLE ** 2 * q_t / small["R"]) * np.exp(1j * small["T"])
solver_error = np.abs(phi_t - exact_t).max()
assert solver_error < 1e-7

# --- reciprocity must emerge with refinement
levels = [(10, 31), (16, 51), FINE]
errors = []
for nr, nt in levels:
    grid = make_grid(nr, nt)
    Gp, phi_p, fr_p, ft_p = conductance(grid, tensor(grid, B0))
    Gm = conductance(grid, tensor(grid, -B0))[0]
    errors.append(mismatch(Gp, Gm))
assert errors[-1] < 1e-5 and errors[-1] < 0.1 * errors[0]
no_reversal = mismatch(Gp, Gp)
assert no_reversal > 1e-2
scale = np.abs(Gp).max()
assert np.abs(Gp.sum(axis=0)).max() < 1e-5 * scale   # current conservation
assert np.abs(Gp.sum(axis=1)).max() < 1e-5 * scale   # uniform shift is harmless

# --- power balance for current 1 -> 3
v13 = potentials(Gp, 1, 3) * CURRENT
phi = phi_p @ v13
grad_r = grid["Dr"] @ phi
grad_t = (grid["Dt"] @ phi) / grid["R"]
bulk = -np.sum(grid["W"] * (grad_r * (fr_p @ phi) + grad_t * (ft_p @ phi)))
g_rim = contacts(grid)
rim = 2 * pi / grid["nt"] * np.sum(g_rim * (v13[:, None] - phi[:grid["nt"]]) ** 2)
power = CURRENT * (v13[0] - v13[2])
assert abs(bulk + rim - power) < 1e-5 * power and bulk > 0

# --- the four-terminal statement and its one-polarity use
G0 = conductance(grid, tensor(grid, 0.0))[0]
n_loc, mu_loc = sheet(grid)
area = grid["W"].sum()
n_mean = np.sum(grid["W"] * n_loc) / area
r_sheet = 1 / (N0 * e * MU0)
tol = 1e-4 * r_sheet    # inversion of G amplifies its discretization error
h_p, h_m = res(Gp, 1, 3, 2, 4), res(Gm, 1, 3, 2, 4)
x_p, x_m = res(Gp, 2, 4, 1, 3), res(Gm, 2, 4, 1, 3)
l_p, l_x = res(Gp, 1, 2, 4, 3), res(Gm, 4, 3, 1, 2)
assert abs(h_p - x_m) < tol and abs(h_m - x_p) < tol and abs(l_p - l_x) < tol
assert abs(h_p - x_p) > 100 * tol
odd_exchange, even_exchange = (h_p - x_p) / 2, (h_p + x_p) / 2
odd_reversal, even_reversal = (h_p - h_m) / 2, (h_p + h_m) / 2
assert abs(odd_exchange - odd_reversal) < tol
assert abs(even_exchange - even_reversal) < tol
assert odd_exchange < 0
n_apparent = B0 / (e * abs(odd_exchange))

# --- general anisotropic tensor
Ga = conductance(grid, tensor(grid, B0, 0.3))[0]
Gb = conductance(grid, tensor(grid, -B0, 0.3))[0]
aniso_error = mismatch(Ga, Gb)
assert aniso_error < 1e-5

# --- a fixed magnet spoils the equality unless it is reversed too
mag = magnet(grid)
K1 = conductance(grid, tensor(grid, B0 + mag))[0]
K2 = conductance(grid, tensor(grid, -B0 + mag))[0]
K3 = conductance(grid, tensor(grid, -B0 - mag))[0]
magnet_fixed = res(K1, 1, 3, 2, 4) - res(K2, 2, 4, 1, 3)
magnet_reversed = res(K1, 1, 3, 2, 4) - res(K3, 2, 4, 1, 3)
assert abs(magnet_fixed) > 10 * tol and abs(magnet_reversed) < tol

# --- neglected effects, for the numbers of this example
factor = ((TEMP + DRIFT) / TEMP) ** -2     # rough mobility law T^-2
Gd = conductance(grid, tensor(grid, -B0, 0.0, factor))[0]
drift_error = abs(res(Gd, 2, 4, 1, 3) - x_m)
Gf = conductance(grid, tensor(grid, -B0 + FIELD_ERROR))[0]
field_error = abs(res(Gf, 2, 4, 1, 3) - x_m)
heating = power / (4 * KAPPA * RADIUS)     # disc on a half-space
heating_error = drift_error * heating / DRIFT
fermi = pi * hbar ** 2 * n_mean / MASS
seebeck = 2 * pi ** 2 / 3 * k_B / e * k_B * TEMP / fermi   # mobility ~ energy
thermo_error = seebeck * heating / CURRENT
e_max = np.sqrt(grad_r ** 2 + grad_t ** 2).max() / RADIUS
hot = 0.5 * (MU0 * e_max / V_SAT) ** 2
free_path = hbar * np.sqrt(2 * pi * n_mean) * MU0 / e
landau = hbar * e * B0 / MASS


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("outer radius", RADIUS * 1e6, "um")
show("hole radius", HOLE * RADIUS * 1e6, "um")
show("density scale", N0 * 1e-4, "cm^-2")
show("density minimum on plate", n_loc.min() * 1e-4, "cm^-2")
show("density maximum on plate", n_loc.max() * 1e-4, "cm^-2")
show("area-mean density", n_mean * 1e-4, "cm^-2")
show("mobility scale", MU0 * 1e4, "cm2/Vs")
show("mobility minimum on plate", mu_loc.min() * 1e4, "cm2/Vs")
show("mobility maximum on plate", mu_loc.max() * 1e4, "cm2/Vs")
show("sheet resistance at the scales", r_sheet, "ohm", ".2f")
show("contact resistance x width", RHO_C * 1e3, "ohm mm")
print("contact angles (deg):", *[f"{v:.0f}" for v in np.rad2deg(ANGLES)])
show("field", B0, "T")
show("mobility x field", beta0)
show("closed-solution error of solver", solver_error, "", ".1e")
for level, err in zip(levels, errors):
    print(f"relative |G(B)-G(-B)^T|, grid {level[0]}x{level[1]}: {err:.1e}")
show("same without field reversal", no_reversal, "", ".3f")
show("same, anisotropic tensor, reversed", aniso_error, "", ".1e")
show("R_13,24(+B)", h_p, "ohm", ".4f")
show("R_24,13(-B)", x_m, "ohm", ".4f")
show("R_24,13(+B)", x_p, "ohm", ".4f")
show("R_13,24(-B)", h_m, "ohm", ".4f")
show("R_13,24(0)", res(G0, 1, 3, 2, 4), "ohm", ".4f")
show("R_12,43(+B)", l_p, "ohm", ".4f")
show("R_43,12(-B)", l_x, "ohm", ".4f")
show("odd part by contact exchange", odd_exchange, "ohm", ".4f")
show("odd part by field reversal", odd_reversal, "ohm", ".4f")
show("even part by contact exchange", even_exchange, "ohm", ".4f")
show("apparent density B/(e|R_odd|)", n_apparent * 1e-4, "cm^-2")
show("peak field of fixed magnet on plate", mag.max(), "T", ".3f")
show("reciprocity error, magnet not reversed", magnet_fixed, "ohm", ".3f")
show("reciprocity error, magnet reversed", magnet_reversed, "ohm", ".1e")
show("measuring current", CURRENT * 1e6, "uA")
show("total power", power * 1e6, "uW")
show("share of power in contacts", rim / power, "", ".3f")
show("temperature", TEMP, "K")
show("assumed temperature drift", DRIFT, "K")
show("error from drift", drift_error, "ohm", ".2e")
show("assumed field-reversal error", FIELD_ERROR * 1e3, "mT")
show("error from field reversal", field_error, "ohm", ".2e")
show("self-heating estimate", heating * 1e3, "mK", ".2g")
show("error from self-heating", heating_error, "ohm", ".1e")
show("thermovoltage / current", thermo_error, "ohm", ".1e")
show("largest in-plane electric field", e_max * 1e-2, "V/cm", ".3g")
show("hot-carrier fractional mobility loss", hot, "", ".1e")
show("mean free path", free_path * 1e9, "nm", ".3g")
show("mean free path / radius", free_path / RADIUS, "", ".2e")
show("Fermi energy above subband edge (T=0)", fermi / e * 1e3, "meV", ".3g")
show("Fermi energy / kT", fermi / (k_B * TEMP), "", ".3g")
show("Landau spacing / kT", landau / (k_B * TEMP), "", ".2e")
print("done: every assertion held")
```

Output:

```
outer radius: 15 um
hole radius: 4.5 um
density scale: 1e+13 cm^-2
density minimum on plate: 7.309e+12 cm^-2
density maximum on plate: 1.269e+13 cm^-2
area-mean density: 1e+13 cm^-2
mobility scale: 1800 cm2/Vs
mobility minimum on plate: 1519 cm2/Vs
mobility maximum on plate: 2070 cm2/Vs
sheet resistance at the scales: 346.75 ohm
contact resistance x width: 1 ohm mm
contact angles (deg): 0 82 180 274
field: 1 T
mobility x field: 0.18
closed-solution error of solver: 3.1e-09
relative |G(B)-G(-B)^T|, grid 10x31: 6.3e-06
relative |G(B)-G(-B)^T|, grid 16x51: 7.2e-09
relative |G(B)-G(-B)^T|, grid 22x81: 7.0e-12
same without field reversal: 0.068
same, anisotropic tensor, reversed: 1.7e-11
R_13,24(+B): -33.5884 ohm
R_24,13(-B): -33.5884 ohm
R_24,13(+B): 59.4311 ohm
R_13,24(-B): 59.4311 ohm
R_13,24(0): 12.8886 ohm
R_12,43(+B): 101.5788 ohm
R_43,12(-B): 101.5788 ohm
odd part by contact exchange: -46.5097 ohm
odd part by field reversal: -46.5097 ohm
even part by contact exchange: 12.9213 ohm
apparent density B/(e|R_odd|): 1.342e+13 cm^-2
peak field of fixed magnet on plate: 0.200 T
reciprocity error, magnet not reversed: -4.887 ohm
reciprocity error, magnet reversed: 8.2e-09 ohm
measuring current: 100 uA
total power: 7.986 uW
share of power in contacts: 0.318
temperature: 300 K
assumed temperature drift: 0.1 K
error from drift: 1.48e-02 ohm
assumed field-reversal error: 1 mT
error from field reversal: 4.65e-02 ohm
self-heating estimate: 1 mK
error from self-heating: 1.5e-04 ohm
thermovoltage / current: 1.4e-03 ohm
largest in-plane electric field: 39.6 V/cm
hot-carrier fractional mobility loss: 2.5e-05
mean free path: 93.9 nm
mean free path / radius: 6.26e-03
Fermi energy above subband edge (T=0): 109 meV
Fermi energy / kT: 4.21
Landau spacing / kT: 2.04e-02
done: every assertion held
```
